# Single-Site T-Matrix and Low-Frequency Resonance of a Heavy Mass Defect: a numerical check

```python
"""Single-site T-matrix of a mass defect in a cubic harmonic crystal.

Result under test:  t = eps w^2 / (1 - eps w^2 g(w)),  eps = 1 - M'/M,
  g(w) = average over all modes of 1/(w^2 + i0 - w_mode^2).
For a heavy impurity Re(1 - eps w^2 g) = 0 locates a resonance, which
tends to w^2 = 1/(|eps| <w_mode^-2>) as the impurity mass grows.
To first order in c, a site fraction c of impurities gives phonon energy
decay 1/tau = -c Im(t)/w, with t taken at the real frequency w.

Host: fcc, nearest-neighbour central springs k, host mass M = 1.
Frequencies are in units of the top host frequency, so 8 k / M = 1.
Cartesian positions are in units of half the cubic lattice constant.
"""
import itertools
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from pyscf.data import elements

PRIM = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
BONDS = [(1, 0, 0), (0, 1, 0), (0, 0, 1), (1, -1, 0), (1, 0, -1), (0, 1, -1)]
mass_host = float(elements.MASSES[12])
mass_imp = float(elements.MASSES[65])
ratio = mass_imp / mass_host
eps = 1 - ratio

# ---------- host Green function from a symmetry-reduced Brillouin-zone mesh
n_mesh = 100
idx = np.array(list(itertools.combinations_with_replacement(range(n_mesh), 3)))
same = (idx[:, 0] == idx[:, 1]).astype(int) + (idx[:, 1] == idx[:, 2])
weight = np.array([6.0, 3.0, 1.0])[same]
weight /= 3 * weight.sum()
angle = (idx + 0.5) * np.pi / n_mesh
co, si = np.cos(angle), np.sin(angle)
dyn = 2 * si[:, :, None] * si[:, None, :]
for a in range(3):
    dyn[:, a, a] = 4 - 2 * co[:, a] * (co.sum(1) - co[:, a])
mode_sq = np.linalg.eigvalsh(dyn / 8)


def mesh_green(w):
    """On-site Green function at a frequency w with positive imaginary part."""
    return np.sum(weight @ (1 / (w * w - mode_sq)))


def axis_green(w, step=0.02):
    """Polynomial continuation from the upper half-plane to real w."""
    coef = (5, -10, 10, -5, 1)
    return sum(c * mesh_green(w + 1j * step * (j + 1))
               for j, c in enumerate(coef))


w_nodes = np.linspace(0, 0.4, 81)
green = CubicSpline(w_nodes, np.array([axis_green(w) for w in w_nodes]))
inv_sq = -green(0.0).real


def dos(w):
    return -2 * w * green(w).imag / np.pi


def denom(w, e):
    return 1 - e * w**2 * green(w)


def rate(w, e):
    """Energy decay rate per unit impurity site fraction."""
    return -(e * w**2 / denom(w, e)).imag / w


def resonance(e):
    return brentq(lambda w: denom(w, e).real, 0.01, 0.4)


fine = np.linspace(0.004, 0.4, 40001)


def peak_and_width(e):
    r = rate(fine, e)
    above = fine[r >= r.max() / 2]
    assert above[0] > fine[0] and above[-1] < fine[-1]
    return fine[r.argmax()], above[-1] - above[0]


def count(w):
    return np.sum(weight[:, None] * (mode_sq < w * w))


assert abs(quad(dos, 0, 0.3)[0] / count(0.3) - 1) < 0.02  # mesh counting noise


# ---------- static response of any close-packed lattice (neighbour distance 1)
def static_response(cell, basis, n):
    f = (np.indices((n, n, n)).reshape(3, -1).T + 0.5) / n
    nb = len(basis)
    d = np.zeros((n**3, 3 * nb, 3 * nb), complex)
    for i, j in itertools.product(range(nb), repeat=2):
        for shift in itertools.product((-1, 0, 1), repeat=3):
            r = np.array(shift) @ cell + basis[j] - basis[i]
            if abs(np.linalg.norm(r) - 1) < 1e-6:
                block = np.outer(r, r) / 8
                phase = np.exp(2j * np.pi * (f @ np.array(shift)))
                a, b = slice(3 * i, 3 * i + 3), slice(3 * j, 3 * j + 3)
                d[:, a, a] += block
                d[:, a, b] -= phase[:, None, None] * block
    return np.diag(np.linalg.inv(d).mean(0).real)[:3]


def static_limit(cell, basis):
    """Remove the leading 1/n mesh error caused by acoustic modes."""
    return (2 * static_response(cell, basis, 28)
            - static_response(cell, basis, 14))


fcc_static = static_limit(PRIM / np.sqrt(2), np.zeros((1, 3)))
assert np.allclose(fcc_static, inv_sq, rtol=5e-3)
hcp_cell = np.array([[1, 0, 0], [0.5, np.sqrt(0.75), 0],
                     [0, 0, np.sqrt(8 / 3)]])
hcp_basis = np.array([[0, 0, 0], [0.5, np.sqrt(3) / 6, np.sqrt(2 / 3)]])
hcp_static = static_limit(hcp_cell, hcp_basis)


# ---------- real-space crystal, periodic supercell
def stiffness(size, factor=1.0):
    """Spring matrix; bonds touching site 0 are multiplied by factor."""
    site = np.arange(size**3).reshape(size, size, size)
    total = None
    for bond in BONDS:
        i = site.ravel()
        j = np.roll(site, [-b for b in bond], axis=(0, 1, 2)).ravel()
        s = np.where((i == 0) | (j == 0), factor, 1.0)
        lap = sp.coo_matrix(
            (np.concatenate([s, s, -s, -s]),
             (np.concatenate([i, j, i, j]), np.concatenate([i, j, j, i]))),
            shape=(size**3, size**3)).tocsr()
        e = np.array(bond) @ PRIM / np.sqrt(2)
        term = sp.kron(lap, np.outer(e, e) / 8, format="csr")
        total = term if total is None else total + term
    return total


# full matrix inversion against the closed form, with the bare series
phi = stiffness(4).toarray()
dim = len(phi)
mass = np.ones(dim)
mass[:3] = ratio
for w, converges in ((0.12 + 0.05j, True), (0.3 + 0.3j, False)):
    z = w * w
    g0 = np.linalg.inv(z * np.eye(dim) - phi)
    site_g = g0[:3, :3]
    assert np.allclose(site_g, site_g[0, 0] * np.eye(3), atol=1e-10)
    t_closed = eps * z / (1 - eps * z * site_g[0, 0])
    g_full = np.linalg.inv(z * np.diag(mass) - phi)
    assert np.allclose(g_full, g0 + t_closed * g0[:, :3] @ g0[:3, :],
                       atol=1e-9)
    term = eps * z * np.eye(3)
    series = term.copy()
    for _ in range(60):
        term = eps * z * site_g @ term
        series = series + term
    error = abs(series[0, 0] - t_closed) / abs(t_closed)
    assert error < 1e-8 if converges else error > 10


def lanczos(phi_s, masses, start, steps=80):
    """Poles and weights of start.(z M - Phi)^-1.start."""
    root = 1 / np.sqrt(masses)
    v = start * root
    norm_sq = v @ v
    v = v / np.sqrt(norm_sq)
    old, beta = np.zeros_like(v), 0.0
    diag, off = [], []
    for _ in range(steps):
        u = root * (phi_s @ (root * v)) - beta * old
        diag.append(v @ u)
        u -= diag[-1] * v
        beta = np.linalg.norm(u)
        off.append(beta)
        old, v = v, u / beta
    poles, vec = eigh_tridiagonal(np.array(diag), np.array(off[:-1]))
    return poles, norm_sq * vec[0]**2


def resolvent(data, w):
    return np.sum(data[1] / (w * w - data[0]))


size = 24
n_site = size**3
phi_big = stiffness(size)
mass_one = np.ones(3 * n_site)
mass_one[:3] = ratio
kick = np.zeros(3 * n_site)
kick[0] = 1
response = lanczos(phi_big, mass_one, kick)
for w in (0.15 + 0.06j, 0.27 + 0.06j, 0.35 + 0.06j):
    g = mesh_green(w)
    formula = g / (1 - eps * w * w * g)
    # the tolerance covers waves returning through the periodic boundary
    assert abs(resolvent(response, w) / formula - 1) < 0.02


def spectrum_peak(data):
    grid = np.linspace(0.12, 0.42, 1201)
    val = [-(w * resolvent(data, w + 0.05j)).imag for w in grid]
    return grid[int(np.argmax(val))]


peak_ref = spectrum_peak(response)
spring_shift = [spectrum_peak(lanczos(stiffness(size, f), mass_one, kick))
                / peak_ref - 1 for f in (0.8, 1.2)]
assert spring_shift[0] < 0 < spring_shift[1]

# many random impurities: measured self-energy against c t
rng = np.random.default_rng(7)
n_imp = 41
chosen = rng.choice(n_site, n_imp, replace=False)
mass_many = np.ones((n_site, 3))
mass_many[chosen] = ratio
cart = np.indices((size,) * 3).reshape(3, -1).T @ PRIM
wave = 2 * np.pi * 2 / size
w_wave = np.sin(wave / 2)
w = w_wave + 0.05j
sigma = []
for axis in range(3):
    total = 0
    for func in (np.cos, np.sin):
        start = np.zeros((n_site, 3))
        start[:, axis] = np.sqrt(2 / n_site) * func(wave * cart[:, axis])
        total += resolvent(lanczos(phi_big, mass_many.ravel(),
                                   start.ravel()), w) / 2
    sigma.append(w * w - w_wave**2 - 1 / total)
t_wave = eps * w * w / (1 - eps * w * w * mesh_green(w))
sigma_ratio = np.mean(sigma) / (n_imp / n_site * t_wave)
# the tolerance covers the finite sample and scattering between impurities
assert abs(sigma_ratio - 1) < 0.15

# ---------- resonance laws
w_res = resonance(eps)
w_low = 1 / np.sqrt(-eps * inv_sq)
w_peak, width = peak_and_width(eps)
width_law = np.pi / 2 * abs(eps) * w_res**2 * dos(w_res)
series_ratio = abs(eps * w_res**2 * green(w_res))
assert series_ratio > 1
assert np.all(denom(fine, 0.5).real > 1)  # light impurity: no low resonance

# heavy-mass limit against the independently computed static response
assert abs(resonance(-80)**2 * 80 * fcc_static.mean() - 1) < 0.01
# |eps| times the relative correction must be A + B/|eps| + ..., so two
# masses predict a third; a sizeable |eps|^(-1/2) correction would not fit
heavy = (20, 40, 80)
scaled = [(resonance(-e)**2 * e * inv_sq - 1) * e for e in heavy]
predicted = 1.5 * scaled[1] - 0.5 * scaled[0]
# the mesh error of g is multiplied by |eps| here, hence the tolerance
assert abs(scaled[2] - predicted) < 0.03

relative = []
for e in (120, 480):
    wr = resonance(-e)
    full = peak_and_width(-e)[1]
    assert abs(full / (np.pi / 2 * e * wr**2 * dos(wr)) - 1) < 0.06
    relative.append(full / wr)
assert abs(relative[0] / relative[1] / 2 - 1) < 0.06
counted_dos = (count(w_res + 0.02) - count(w_res - 0.02)) / 0.04
assert abs(rate(w_res, eps) * np.pi * counted_dos / 2 - 1) < 0.05


# Debye host, frequencies in units of the Debye frequency
def debye_green(x):
    return 3 * (-1 + x * np.arctanh(x))


for x in (0.3, 0.6):
    direct = quad(lambda y: -3 * y * y / (y + x), 0, 1,
                  weight="cauchy", wvar=x)[0]
    assert abs(direct - debye_green(x)) < 1e-7
x_grid = np.linspace(0.01, 0.99, 9801)
threshold = 1 + 1 / np.max(-x_grid**2 * debye_green(x_grid))
x_heavy = brentq(lambda x: 1 + 80 * x * x * debye_green(x), 0.01, 0.3)
debye_scaled = (x_heavy**2 * 80 * 3 - 1) * 80
assert abs(debye_scaled - 1 / 3) < 0.01

# ---------- numerical example (rough inputs for a magnesium-like host)
top_mev, spacing_nm, c_imp, temp = 30.0, 0.32, 0.002, 300.0
grueneisen, expansion, valence = 1.5, 2.5e-5, 2
hbar_mev_ps = const.hbar / const.e * 1e15
gamma = c_imp * rate(w_res, eps)
t_res = eps * w_res**2 / denom(w_res, eps)
pole = np.sqrt(w_res**2 + c_imp * t_res)
assert abs(-2 * pole.imag / gamma - 1) < 0.02
tau = hbar_mev_ps / (gamma * top_mev)
half_cell = spacing_nm / np.sqrt(2)
sound = 0.5 * half_cell * top_mev / hbar_mev_ps
velocity = sound * np.sqrt(1 - w_res**2)
wavelength = 2 * np.pi * half_cell / (2 * np.arcsin(w_res))
slope = green(w_res, 1) / (2 * w_res)
pair = c_imp * abs(t_res**2 * (-slope - green(w_res)**2))

# anharmonic estimates
soft = -grueneisen * 3 * expansion * temp
mass_kg = mass_host * const.atomic_mass
mv2_mev = mass_kg * (sound * 1e3)**2 / const.e * 1e3
theta = top_mev * 1e-3 * const.e / const.k
umklapp = (grueneisen**2 * (w_res * top_mev)**2 / mv2_mev
           * temp / theta * np.exp(-theta / (3 * temp)))

# free-electron damping of longitudinal sound, checked on the jellium pole
mass_part = valence * const.m_e / mass_kg


def electron_damping(speed_ratio):
    """Energy decay rate over frequency; argument is sound/Fermi speed."""
    return np.pi / 6 * mass_part / speed_ratio


s = np.sqrt(mass_part / 3) + 0j
for _ in range(60):
    screening = 1 - s / 2 * (np.log((1 + s) / (1 - s)) - 1j * np.pi)
    s = np.sqrt(mass_part / 3 / screening)
assert abs(-2 * s.imag / s.real / electron_damping(s.real) - 1) < 0.02
volume = (spacing_nm * 1e-9)**3 / np.sqrt(2)
fermi_speed = (const.hbar * (3 * np.pi**2 * valence / volume)**(1 / 3)
               / const.m_e)
electron = electron_damping(sound * 1e3 / fermi_speed) * w_res * top_mev


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Host mass Mg", mass_host, "u")
show("Impurity mass Tb", mass_imp, "u")
show("Mass ratio M'/M", ratio)
show("Mass parameter eps", eps)
show("Rough top phonon energy", top_mev, "meV", 1)
show("Rough neighbour spacing", spacing_nm, "nm", 2)
show("Tb site fraction", 100 * c_imp, "%", 2)
show("<w^-2> times top frequency squared", inv_sq)
show("Low-frequency estimate of resonance", w_low * top_mev, "meV", 2)
show("Resonance, zero of real denominator", w_res * top_mev, "meV", 2)
show("Resonance converted", w_res * top_mev * 1e-3 * const.e / const.h / 1e12,
     "THz", 2)
show("Peak of scattering rate", w_peak * top_mev, "meV", 2)
show("Full width at half maximum of rate", width * top_mev, "meV", 2)
show("Width from narrow-resonance law", width_law * top_mev, "meV", 2)
show("Size of series ratio at resonance", series_ratio)
show("Imaginary part of denominator at resonance", denom(w_res, eps).imag)
for e, value in zip(heavy, scaled):
    show(f"|eps| times relative correction to w_r^2, |eps| = {e}", value)
show("Same for a Debye host, |eps| = 80", debye_scaled)
show("Debye threshold mass ratio", threshold)
for energy in (3.0, 6.0, w_res * top_mev, 11.0):
    x = energy / top_mev
    born = np.pi / 2 * c_imp * eps**2 * x**2 * dos(x) * top_mev
    full = c_imp * rate(x, eps) * top_mev
    print(f"At {energy:.2f} meV, hbar/tau: single scattering {born:.4f} meV,"
          f" T-matrix {full:.4f} meV, ratio {full / born:.2f}")
show("First-order lifetime at resonance", tau, "ps", 2)
show("Longitudinal [100] sound speed", sound, "nm/ps", 2)
show("Longitudinal [100] group speed at resonance", velocity, "nm/ps", 2)
show("Longitudinal [100] wavelength at resonance", wavelength, "nm", 2)
show("Mean free path at resonance", velocity * tau, "nm", 1)
show("Mean free path converted", velocity * tau * 10, "angstrom", 0)
show("Random-crystal test: site fraction", 100 * n_imp / n_site, "%", 3)
print(f"Measured self-energy over c t: {sigma_ratio.real:.3f} "
      f"{sigma_ratio.imag:+.3f}i")
show("Impurity spectrum peak shift, springs -20 %", 100 * spring_shift[0],
     "%", 1)
show("Impurity spectrum peak shift, springs +20 %", 100 * spring_shift[1],
     "%", 1)
for label, k in (("in plane", 0), ("along c", 2)):
    show(f"Resonance shift on ideal hcp site, {label}",
         100 * (np.sqrt(fcc_static[k] / hcp_static[k]) - 1), "%", 2)
show("Relative size of a single return between impurities", 100 * pair,
     "%", 1)
show("Temperature of use", temp, "K", 0)
show("Rough Grueneisen parameter", grueneisen, "", 1)
show("Rough linear expansion coefficient", expansion * 1e6, "1e-6/K", 0)
show("Thermal softening of frequencies from 0 K, upper estimate",
     100 * soft, "%", 1)
show("Umklapp hbar/tau, order of magnitude", umklapp, "meV", 3)
show("Free-electron hbar/tau, longitudinal estimate", electron, "meV", 3)
print("done: every assertion held")
```

It prints:

```
Host mass Mg: 24.305 u
Impurity mass Tb: 158.925 u
Mass ratio M'/M: 6.539
Mass parameter eps: -5.539
Rough top phonon energy: 30.0 meV
Rough neighbour spacing: 0.32 nm
Tb site fraction: 0.20 %
<w^-2> times top frequency squared: 3.359
Low-frequency estimate of resonance: 6.96 meV
Resonance, zero of real denominator: 6.84 meV
Resonance converted: 1.65 THz
Peak of scattering rate: 6.70 meV
Full width at half maximum of rate: 1.82 meV
Width from narrow-resonance law: 2.03 meV
Size of series ratio at resonance: 1.043
Imaginary part of denominator at resonance: -0.297
|eps| times relative correction to w_r^2, |eps| = 20: -0.179
|eps| times relative correction to w_r^2, |eps| = 40: -0.180
|eps| times relative correction to w_r^2, |eps| = 80: -0.180
Same for a Debye host, |eps| = 80: 0.337
Debye threshold mass ratio: 2.575
At 3.00 meV, hbar/tau: single scattering 0.0008 meV, T-matrix 0.0012 meV, ratio 1.51
At 6.00 meV, hbar/tau: single scattering 0.0130 meV, T-matrix 0.1376 meV, ratio 10.60
At 6.84 meV, hbar/tau: single scattering 0.0225 meV, T-matrix 0.2554 meV, ratio 11.35
At 11.00 meV, hbar/tau: single scattering 0.1825 meV, T-matrix 0.0347 meV, ratio 0.19
First-order lifetime at resonance: 2.58 ps
Longitudinal [100] sound speed: 5.16 nm/ps
Longitudinal [100] group speed at resonance: 5.02 nm/ps
Longitudinal [100] wavelength at resonance: 3.09 nm
Mean free path at resonance: 12.9 nm
Mean free path converted: 129 angstrom
Random-crystal test: site fraction: 0.297 %
Measured self-energy over c t: 0.984 -0.004i
Impurity spectrum peak shift, springs -20 %: -7.1 %
Impurity spectrum peak shift, springs +20 %: 5.6 %
Resonance shift on ideal hcp site, in plane: 0.10 %
Resonance shift on ideal hcp site, along c: 0.76 %
Relative size of a single return between impurities: 1.9 %
Temperature of use: 300 K
Rough Grueneisen parameter: 1.5
Rough linear expansion coefficient: 25 1e-6/K
Thermal softening of frequencies from 0 K, upper estimate: -3.4 %
Umklapp hbar/tau, order of magnitude: 0.009 meV
Free-electron hbar/tau, longitudinal estimate: 0.050 meV
done: every assertion held
```
